# Neutral-donor mobility of ZnO from Erginsoy's scattering rate: verification in Python

```python
# RESULT UNDER TEST: neutral donors of density N_n scatter electrons at the
# rate 20*hbar*a*N_n/m, so the mobility is mu = e/(20*hbar*a*N_n), which
# does not depend on temperature when N_n is fixed.
# a: donor Bohr radius, m: effective mass, k: electron wavenumber,
# eps: static permittivity, N_D, N_A: donor and acceptor densities,
# n: free-electron density. SI units inside, engineering units in print.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

e, hbar, kB = const.e, const.hbar, const.k
eps0, pi = const.epsilon_0, np.pi

# Rough typical values for ZnO and a lightly compensated sample;
# K2 is for current perpendicular to the c axis (about twice that along c)
mass_ratio, eps_r, eps_high = 0.28, 8.5, 3.7
phonon_meV, K2 = 72.0, 0.05
N_D, N_A = 3.02e23, 2.0e21
m, eps = mass_ratio * const.m_e, eps_r * eps0
omega = phonon_meV * 1e-3 * e / hbar
N_fixed = N_D - N_A
temperatures = [20.0, 40.0, 80.0, 300.0]

a = 4 * pi * eps * hbar**2 / (m * e**2)
binding = hbar**2 / (2 * m * a**2)
rate0 = 20 * hbar * a * N_fixed / m
tau0 = 1 / rate0
mu0 = e / (20 * hbar * a * N_fixed)


# Donor radius and binding energy from minimizing the energy (in eV, nm)
def donor_energy(radius_nm):
    r = radius_nm * 1e-9
    return (hbar**2 / (2 * m * r**2) - e**2 / (4 * pi * eps * r)) / e


best = minimize_scalar(donor_energy, bounds=(0.3, 10), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x * 1e-9 / a - 1) < 1e-5
assert abs(-best.fun * e / binding - 1) < 1e-8

# Boltzmann mobility, integrated over wavenumber for any rate(k)
nodes, weights = np.polynomial.legendre.leggauss(300)
x = 3.5 * (nodes + 1)
wx = 3.5 * weights


def boltzmann_mobility(rate_of_k, T):
    k = x * np.sqrt(2 * m * kB * T) / hbar
    v = hbar * k / m
    occupation = wx * x**2 * np.exp(-x**2)
    mean = np.sum(occupation * v**2 / rate_of_k(k)) / np.sum(occupation)
    return e * mean / (3 * kB * T)


def rate_from_cross_section(k):
    return N_fixed * (20 * a / k) * (hbar * k / m)


def hard_sphere_rate(k):
    return N_fixed * 40 * a**2 * hbar * k / m


mu_fixed = [boltzmann_mobility(rate_from_cross_section, T)
            for T in temperatures[:3]]
for value in mu_fixed:
    assert abs(value / mu0 - 1) < 1e-8
hard_ratio = (boltzmann_mobility(hard_sphere_rate, 20.0)
              / boltzmann_mobility(hard_sphere_rate, 80.0))
assert abs(hard_ratio - 2) < 1e-6


# Static-exchange s-wave scattering by a hydrogen-like donor.
# Lengths in a; spin_sign is +1 for the singlet and -1 for the triplet.
def exchange_operator(k, spin_sign, points, radius=18.0):
    h = radius / points
    r = h * np.arange(1, points)
    P = 2 * r * np.exp(-r)
    A = np.diag(-2 / h**2 + k**2 + 2 * (1 + 1 / r) * np.exp(-2 * r))
    A += (np.eye(points - 1, k=1) + np.eye(points - 1, k=-1)) / h**2
    kernel = 1 / np.maximum.outer(r, r) - (1 + k**2) / 2
    A -= spin_sign * 2 * h * np.outer(P, P) * kernel
    return A, P, r, h


def sin2_phase(k, spin_sign, points=600, radius=18.0):
    A, P, r, h = exchange_operator(k, spin_sign, points, radius)
    if spin_sign < 0:
        # the donor orbital is a null vector here: fix its arbitrary share
        A += h * np.outer(P, P)
    source = np.zeros(points - 1)
    source[-1] = -1 / h**2          # boundary value u(radius) = 1
    u = np.linalg.solve(A, source)
    i = int(round(15.0 / h)) - 1
    top = np.sin(k * r[i]) - u[i] * np.sin(k * radius)
    bottom = u[i] * np.cos(k * radius) - np.cos(k * r[i])
    return top**2 / (top**2 + bottom**2)


def scattering_factor(k, points=600):
    mix = (0.25 * sin2_phase(k, 1, points)
           + 0.75 * sin2_phase(k, -1, points))
    return 4 * pi / k * mix


# Pauli principle: the triplet operator must annihilate the donor orbital
A_test, P_test, _, _ = exchange_operator(0.3, -1, 600)
assert np.max(np.abs(A_test @ P_test)) < 5e-3
# Grid refinement
assert abs(scattering_factor(0.3, 300) / scattering_factor(0.3) - 1) < 0.02

k_grid = np.array([0.02, 0.05, 0.1, 0.15, 0.2, 0.25, 0.3, 0.35, 0.4, 0.5,
                   0.6, 0.7, 0.8, 0.9, 1.0, 1.2, 1.4])
factor = np.array([scattering_factor(k) for k in k_grid])
in_range = (k_grid >= 0.1) & (k_grid <= 0.5)
assert np.all(np.abs(factor[in_range] / 20 - 1) < 0.3)
assert factor[0] < 10               # the law fails for very slow electrons


def exchange_rate(k):
    return N_fixed * np.interp(k * a, k_grid, factor) * a * hbar / m


mu_exchange = [boltzmann_mobility(exchange_rate, T)
               for T in temperatures[:3]]
for value in mu_exchange:
    assert 0.7 < value / mu0 < 1.4


# Free electrons from charge balance, donor spin degeneracy 2
def band_density(T):
    return 2 * (m * kB * T / (2 * pi * hbar**2))**1.5


def free_density(T):
    K = band_density(T) / 2 * np.exp(-binding / (kB * T))
    b = N_A + K
    c = K * (N_D - N_A)
    return 2 * c / (b + np.sqrt(b**2 + 4 * c))


for T in temperatures:
    depth = binding / (kB * T)

    def imbalance(level):
        electrons = band_density(T) * np.exp(level)
        ionized = N_D / (1 + 2 * np.exp(level + depth))
        return (electrons + N_A - ionized) / N_D

    level = brentq(imbalance, -100, 5, xtol=1e-12)
    assert abs(band_density(T) * np.exp(level) / free_density(T) - 1) < 1e-6


# Competing mechanisms from the golden rule. For ionized centres this is
# only a rough estimate at 20 to 80 K, where ka is well below 1.
def screening_q2(T):
    n = free_density(T)
    charged = n + N_A
    return e**2 * (n + charged * (1 - charged / N_D)) / (eps * kB * T)


def ionized_rate(k, T):
    N_I = 2 * N_A + free_density(T)
    b = 4 * k**2 / screening_q2(T)
    energy = (hbar * k)**2 / (2 * m)
    return (N_I * e**4 * (np.log1p(b) - b / (1 + b))
            / (16 * pi * np.sqrt(2 * m) * eps**2 * energy**1.5))


def piezo_rate(k, T):
    return e**2 * K2 * kB * T * m / (2 * pi * eps * hbar**3 * k)


def optical_rate(k, T):
    quanta = 1 / np.expm1(hbar * omega / (kB * T))
    q0 = np.sqrt(2 * m * omega / hbar)
    contrast = 1 / eps_high - 1 / eps_r
    return (quanta * e**2 * omega * m * contrast
            / (2 * pi * eps0 * hbar**2 * q0)) * np.ones_like(k)


# Golden rule by angular quadrature; element2(q2) is |M|^2 times volume
def golden_rule(k, k_final, element2, momentum_weight):
    q2 = k**2 + k_final**2 - 2 * k * k_final * nodes
    states = m * k_final / (2 * pi**2 * hbar**2)
    weight = 1 - nodes if momentum_weight else 1.0
    return (2 * pi / hbar * states
            * np.sum(weights * weight * element2(q2)) / 2)


T_test = 40.0
k_test = np.sqrt(3 * m * kB * T_test) / hbar
N_I_test = 2 * N_A + free_density(T_test)
direct = golden_rule(
    k_test, k_test,
    lambda q2: N_I_test * (e**2 / (eps * (q2 + screening_q2(T_test))))**2,
    True)
assert abs(direct / ionized_rate(k_test, T_test) - 1) < 1e-6
direct = golden_rule(k_test, k_test,
                     lambda q2: e**2 * K2 * kB * T_test / (eps * q2), True)
assert abs(direct / piezo_rate(k_test, T_test) - 1) < 1e-6
quanta_300 = 1 / np.expm1(hbar * omega / (kB * 300.0))
coupling = e**2 * hbar * omega * (1 / eps_high - 1 / eps_r) / (2 * eps0)
k_slow = 1e-3 * np.sqrt(2 * m * omega / hbar)
k_up = np.sqrt(k_slow**2 + 2 * m * omega / hbar)
direct = golden_rule(k_slow, k_up,
                     lambda q2: quanta_300 * coupling / q2, False)
assert abs(direct / optical_rate(k_slow, 300.0) - 1) < 1e-4

table = []
for T in temperatures:
    n = free_density(T)
    N_n = N_D - N_A - n
    neutral = 20 * hbar * a * N_n / m
    parts = [lambda k: neutral * np.ones_like(k),
             lambda k: ionized_rate(k, T),
             lambda k: piezo_rate(k, T),
             lambda k: optical_rate(k, T)]
    mobilities = [boltzmann_mobility(p, T) for p in parts]
    total = boltzmann_mobility(lambda k: sum(p(k) for p in parts), T)
    ka = np.sqrt(1.5 * kB * T / binding)
    table.append((T, ka, n, N_n, mobilities, total))
for row in table[:3]:
    assert row[4][0] < min(row[4][1:])   # neutral donors limit most
assert table[3][4][3] < table[3][4][0]   # optical phonons win at 300 K

light_mass = 0.24
a_light = 4 * pi * eps * hbar**2 / (light_mass * const.m_e * e**2)
mu_light = e / (20 * hbar * a_light * N_fixed)
mott = (0.25 / a)**3
k40 = np.sqrt(3 * m * kB * 40.0) / hbar
path40 = hbar * k40 / m * tau0

print(f"Input: mass {mass_ratio} m_e, static constant {eps_r}, "
      f"high-frequency constant {eps_high}")
print(f"Input: optical phonon {phonon_meV} meV, piezo K^2 {K2}")
print(f"Input: N_D {N_D*1e-6:.3e}, N_A {N_A*1e-6:.3e} cm^-3")
print(f"Fixed neutral density: {N_fixed*1e-6:.3e} cm^-3 "
      f"= {N_fixed:.3e} m^-3")
print(f"Effective mass: {m:.4e} kg")
print(f"Donor Bohr radius: {a*1e9:.4f} nm")
print(f"Donor binding energy: {binding/e*1e3:.2f} meV")
print(f"Neutral-donor rate: {rate0:.4e} s^-1")
print(f"Relaxation time: {tau0*1e12:.4f} ps")
print(f"Mobility: {mu0:.5f} m^2/Vs = {mu0*1e4:.1f} cm^2/Vs")
print("Fixed N_n: T (K), mobility from Boltzmann integral with factor 20,")
print("  mobility with static-exchange s-wave cross-section (cm^2/Vs)")
for T, m1, m2 in zip(temperatures, mu_fixed, mu_exchange):
    print(f"  {T:.0f}  {m1*1e4:.1f}  {m2*1e4:.0f}")
print(f"Constant cross-section: mu(20 K)/mu(80 K) = {hard_ratio:.4f}")
print("Static exchange, s-wave only: ka, k*sigma/a (both pure numbers)")
for k in (0.02, 0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.7):
    print(f"  {k:.2f}  {factor[np.argmin(abs(k_grid-k))]:.2f}")
print("Sample: T (K), ka at energy 1.5 kT, n (cm^-3), N_n (cm^-3), n/N_c")
for T, ka, n, N_n, _, _ in table:
    print(f"  {T:.0f}  {ka:.3f}  {n*1e-6:.2e}  {N_n*1e-6:.3e}  "
          f"{n/band_density(T):.1e}")
print("Mobilities (cm^2/Vs): T (K), neutral, ionized, piezo, optical, all")
for T, _, _, _, parts_mu, total in table:
    values = "  ".join(f"{value*1e4:.3g}" for value in parts_mu)
    print(f"  {T:.0f}  {values}  {total*1e4:.3g}")
print(f"Mobility with mass {light_mass} m_e: {mu_light*1e4:.0f} cm^2/Vs")
print(f"Mott density (0.25/a)^3: {mott*1e-6:.2e} cm^-3, "
      f"N_n/Mott {N_fixed/mott:.3f}")
print(f"At 40 K, energy 1.5 kT: mean free path {path40*1e9:.1f} nm, "
      f"k times path {k40*path40:.2f}")
print("checks complete")
```

It prints:

```
Input: mass 0.28 m_e, static constant 8.5, high-frequency constant 3.7
Input: optical phonon 72.0 meV, piezo K^2 0.05
Input: N_D 3.020e+17, N_A 2.000e+15 cm^-3
Fixed neutral density: 3.000e+17 cm^-3 = 3.000e+23 m^-3
Effective mass: 2.5506e-31 kg
Donor Bohr radius: 1.6064 nm
Donor binding energy: 52.73 meV
Neutral-donor rate: 3.9851e+12 s^-1
Relaxation time: 0.2509 ps
Mobility: 0.15762 m^2/Vs = 1576.2 cm^2/Vs
Fixed N_n: T (K), mobility from Boltzmann integral with factor 20,
  mobility with static-exchange s-wave cross-section (cm^2/Vs)
  20  1576.2  1401
  40  1576.2  1512
  80  1576.2  1801
Constant cross-section: mu(20 K)/mu(80 K) = 2.0000
Static exchange, s-wave only: ka, k*sigma/a (both pure numbers)
  0.02  5.10
  0.05  11.93
  0.10  19.54
  0.20  23.72
  0.30  22.87
  0.40  21.12
  0.50  19.15
  0.70  15.10
Sample: T (K), ka at energy 1.5 kT, n (cm^-3), N_n (cm^-3), n/N_c
  20  0.221  2.48e+05  3.000e+17  3.9e-12
  40  0.313  3.08e+12  3.000e+17  1.7e-05
  80  0.443  5.08e+15  2.949e+17  9.9e-03
  300  0.858  1.74e+17  1.263e+17  4.7e-02
Mobilities (cm^2/Vs): T (K), neutral, ionized, piezo, optical, all
  20  1.58e+03  3.11e+03  6.53e+03  3.6e+19  814
  40  1.58e+03  6.15e+03  4.61e+03  3.05e+10  901
  80  1.6e+03  8.42e+03  3.26e+03  8.88e+05  887
  300  3.75e+03  3.44e+03  1.68e+03  393  255
Mobility with mass 0.24 m_e: 1351 cm^2/Vs
Mott density (0.25/a)^3: 3.77e+18 cm^-3, N_n/Mott 0.080
At 40 K, energy 1.5 kT: mean free path 20.2 nm, k times path 3.94
checks complete
```
